# Always stable predictor-corrector: coefficients and corrector weight derived two ways: a numerical check

```python
# Always stable predictor-corrector (ASPC), m = k+2:
#   yp_n = sum_{j=1..m} B_j y_{n-j},   y_n = w M(yp_n) + (1-w) yp_n.
# Tested: B_j = (-1)^(j+1) j C(2k+4,k+2-j)/C(2k+2,k+1) solves sum B=1 and
# sum B j^p=0 (p odd <= 2k+1); P(th)=sum B_j exp(-i j th) has
# Im P = -m sin(th)(2-2cos th)^(k+1)/C(2k+2,k+1), P(pi) = -(2k+3); for a real
# Jacobian eigenvalue lam, xi=1-w+w*lam, stability iff -1/(2k+3)<xi<1, so
# w=(k+2)/(2k+3) is the largest weight stable for all lam in (-1,1); complex lam
# can fail; steady response T=(1-xi)/(1-xi P); damping eta per step of a coupled
# Verlet oscillator. Example: NaCl RHF/6-31G, M = one Roothaan step on AO density.
import numpy as np, sympy as sp, mpmath as mp
from math import comb, factorial
from scipy.constants import physical_constants as pc, c as clight
from pyscf import gto, scf, ao2mo

def Bq(k): return [sp.Rational((-1)**(j+1)*j*comb(2*k+4, k+2-j), comb(2*k+2, k+1)) for j in range(1, k+3)]
def Bf(k): return np.array([float(b) for b in Bq(k)])
def weight(k): return (k+2)/(2*k+3)
def P(k, th): return np.sum(Bf(k)*np.exp(-1j*th*np.arange(1, k+3)))
def ImP(k, th): return -(k+2)*np.sin(th)*(2-2*np.cos(th))**(k+1)/comb(2*k+2, k+1)
BF = {k: Bf(k) for k in range(9)}
def rho(k, xi): return np.abs(np.roots(np.r_[1, -xi*BF[k]])).max()

# coefficients from the exact linear system, and moments
for k in range(9):
    m = k+2
    A = sp.Matrix([[1]*m]+[[j**p for j in range(1, m+1)] for p in range(1, 2*k+2, 2)])
    assert A.det() != 0
    b = list(A.LUsolve(sp.Matrix([1]+[0]*(k+1))))
    assert b == Bq(k)
    mom = lambda p: sum(x*(j+1)**p for j, x in enumerate(b))
    assert mom(2) == -sp.Rational(k+2, 2*k+1)
    assert mom(2*k+3) == sp.Rational((-1)**(k+1)*factorial(2*k+3)*m, comb(2*k+2, k+1))
    Ppi = sum(x*(-1)**(j+1) for j, x in enumerate(b))
    assert Ppi == -(2*k+3)
    for th in np.linspace(0.05, 3.1, 25):
        assert abs(P(k, th).imag-ImP(k, th)) < 1e-12
    if k < 4:
        print(f"k={k}: B={b}, sumBj^2={mom(2)}, sumBj^{2*k+3}={mom(2*k+3)}, P(pi)={Ppi}")

# stability from root moduli; largest safe weight by bisection
for k in range(6):
    edge = -1/(2*k+3)
    assert all(rho(k, x) < 1 for x in np.linspace(edge+1e-4, 0.95, 120))
    assert rho(k, edge-1e-4) > 1 and rho(k, 1.01) > 1 and rho(k, -2.0) > 1
    lo, hi = 0.5, 1.0
    for _ in range(28):
        w = (lo+hi)/2
        if max(rho(k, 1-w+w*l) for l in np.linspace(-1, 0.9, 20)) <= 1+1e-10: lo = w
        else: hi = w
    assert abs(lo-weight(k)) < 1e-7
    if k < 4: print(f"k={k}: bisected w_max={lo:.7f}, (k+2)/(2k+3)={weight(k):.7f}")

# contractive map with complex eigenvalues +-0.6i
k = 1; w = weight(k); Rot = 0.6*np.array([[0., -1.], [1., 0.]])
hist = [np.array([1., 0.3])*(1+0.1*j) for j in range(k+2)]; nr = []
for n in range(200):
    yp = sum(x*y for x, y in zip(BF[k], hist))
    hist = [w*Rot@yp+(1-w)*yp]+hist[:-1]; nr.append(np.linalg.norm(hist[0]))
g = (nr[-1]/nr[99])**0.01; r = rho(k, 1-w+0.6j*w)
assert g > 1 and abs(g-r) < 1e-6
print(f"complex lam=0.6i, k=1, w={w:.2f}: growth/step={g:.6f}, root radius={r:.6f}")
r = rho(1, 0.9+0.1*0.99j); assert r > 1
print(f"complex lam=0.99i, k=1, w=0.1: root radius={r:.6f}")

# Verlet oscillator coupled to an ASPC variable (unit mass, time unit 1)
mp.mp.dps = 30; kap, gam = 1.3, 0.3
print(f"oscillator: kappa={kap}, gamma={gam}, Omega={np.sqrt(kap-gam):.3f} (model units)")
for k in range(3):
    for lam in (0.5, -0.9):
        xi = 1-weight(k)+weight(k)*lam; et = []
        for h in (0.1, 0.05):
            d = k+4; Mx = mp.zeros(d, d)      # state x_n, x_{n-1}, y_n, y_{n-1}, ...
            Mx[0, 0] = 2-mp.mpf(h)**2*kap; Mx[0, 1] = -1; Mx[0, 2] = mp.mpf(h)**2*gam; Mx[1, 0] = 1
            for j in range(d): Mx[2, j] = (1-mp.mpf(xi))*Mx[0, j]
            for j, x in enumerate(Bq(k)): Mx[2, 2+j] += xi*mp.mpf(int(x.p))/int(x.q)
            for j in range(3, d): Mx[j, j-1] = 1
            z = min(mp.eig(Mx, left=False, right=False), key=lambda s: abs(s-mp.expj(h)))
            th, eta = float(mp.arg(z)), float(-mp.log(abs(z)))
            T = lambda t: (1-xi)/(1-xi*P(k, t))
            ImT = xi*(1-xi)*ImP(k, th)/abs(1-xi*P(k, th))**2
            dT = (T(th+1e-5)-T(th-1e-5)).real/2e-5
            form = -h*h*gam*ImT/(2*np.sin(th)+h*h*gam*dT)
            assert abs(eta/form-1) < 1e-3 and eta*xi > 0
            et.append(eta/h)
        order = np.log2(et[0]/et[1]); assert abs(order-(2*k+3)) < 0.1
        print(f" k={k} lam={lam}: xi={xi:.4f}, eta/h={et[0]:.4e} (h=0.1), {et[1]:.4e} (h=0.05), order={order:.3f}")

# NaCl RHF/6-31G
class Geom:
    def __init__(s, R):
        s.mol = gto.M(atom=[['Na', (0, 0, 0)], ['Cl', (0, 0, R)]], unit='Bohr', basis='6-31g', verbose=0)
        s.n = n = s.mol.nao; s.no = s.mol.nelectron//2
        e, u = np.linalg.eigh(s.mol.intor('int1e_ovlp')); s.X = u/np.sqrt(e)
        s.h = s.mol.intor('int1e_kin')+s.mol.intor('int1e_nuc')
        eri = ao2mo.restore(1, s.mol.intor('int2e', aosym='s8'), n)
        s.G = (eri-0.25*(np.einsum('mlns->mnls', eri)+np.einsum('msnl->mnls', eri))).reshape(n*n, n*n)
    def fock(s, D): return s.h+(s.G@D).reshape(s.n, s.n)
    def orb(s, D):
        e, u = np.linalg.eigh(s.X.T@s.fock(D)@s.X); return e, s.X@u
    def M(s, D):
        C = s.orb(D)[1][:, :s.no]; return (2*C@C.T).ravel()
    def solve(s, D):
        for _ in range(400):
            r = s.M(D)-D; D = D+0.7*r
            if np.abs(r).max() < 5e-12: break
        assert np.abs(r).max() < 1e-10
        s.D = D; s.E = 0.5*D@(s.h+s.fock(D)).ravel()+s.mol.energy_nuc(); return D

Rs = np.linspace(4.2, 5.0, 7); Es = []; D = None
for R in Rs:
    gm = Geom(R)
    D = gm.solve(np.asarray(scf.hf.init_guess_by_minao(gm.mol)).ravel() if D is None else D); Es.append(gm.E)
fit = np.poly1d(np.polyfit(Rs-4.6, np.array(Es)-min(Es), 5))
x0 = min(fit.deriv().roots, key=lambda s: abs(s-(Rs[np.argmin(Es)]-4.6)))
assert abs(x0.imag) < 1e-12; x0 = x0.real; Re = 4.6+x0; kf = fit.deriv(2)(x0)
assert 4.2 < Re < 5.0 and kf > 0
ma = gm.mol.atom_mass_list(isotope_avg=True); mu = ma[0]*ma[1]/ma.sum()
Om = np.sqrt(kf/(mu/pc['electron mass in u'][0])); tau = pc['atomic unit of time'][0]
period = 2*np.pi/Om*tau*1e15
print(f"NaCl: Re={Re:.4f} bohr = {Re*pc['Bohr radius'][0]*1e10:.4f} A, force const={kf:.5f} Eh/bohr^2")
print(f"reduced mass={mu:.4f} u, wavenumber={Om/tau/(2*np.pi*clight*100):.1f} cm^-1, period={period:.2f} fs")

amp, NN = 0.002, 32
geo = [Geom(Re+amp*np.cos(2*np.pi*i/NN)) for i in range(NN//2+1)]
for gm in geo: D = gm.solve(D)
g0 = geo[NN//4]; D0 = g0.D; n, no = g0.n, g0.no
vj, vk = scf.hf.get_jk(g0.mol, D0.reshape(n, n))
assert np.abs(g0.h+vj-0.5*vk-g0.fock(D0)).max() < 1e-9
e, C = g0.orb(D0); Co, Cv = C[:, :no], C[:, no:]
print(f"E={g0.E:.6f} Eh, nao={n}, nocc={no}, HOMO={e[no-1]:.4f} Eh, LUMO={e[no]:.4f} Eh")
U = np.einsum('ma,ni->mnai', Cv, Co); Us = (U+U.transpose(1, 0, 2, 3)).reshape(n*n, -1); U = U.reshape(n*n, -1)
Del = (e[no:, None]-e[None, :no]).ravel()
lam, vec = np.linalg.eigh(-(4*U.T@g0.G@U)/np.sqrt(np.outer(Del, Del)))
J = -2*(Us/Del)@(U.T@g0.G); I = np.eye(n*n)
Jfd = np.array([(g0.M(D0+1e-4*I[i])-g0.M(D0-1e-4*I[i]))/2e-4 for i in range(n*n)]).T
assert np.abs(J-Jfd).max() < 1e-5*max(1, np.abs(J).max())
ev = np.linalg.eigvals(Jfd); big = ev[np.abs(ev) > 0.01]
assert np.abs(big.imag).max() < 1e-4
assert abs(ev.real.min()-lam[0]) < 1e-4 and abs(ev.real.max()-lam[-1]) < 1e-4
assert -1 < lam[0] < 0 < lam[-1] < 1
print(f"lam_min={lam[0]:.5f}, lam_max={lam[-1]:.5f}; finite diff. {ev.real.min():.5f}, {ev.real.max():.5f}")

def step(gm, k, w, hist):
    yp = sum(x*y for x, y in zip(BF[k], hist))
    return [w*gm.M(yp)+(1-w)*yp]+hist[:-1]
k = 2; wc = (2*k+4)/((2*k+3)*(1-lam[0])); v = Us@(vec[:, 0]/np.sqrt(Del)); v /= np.linalg.norm(v)
print(f"k=2: w_c={wc:.5f}, root radius of lam_min mode at w=1: {rho(k, lam[0]):.4f}")
for f, eps in ((0.97, 1e-5), (1.03, 1e-7)):
    hist = [D0+eps*(-1)**j*v for j in range(k+2)]; er = []
    for i in range(41):
        hist = step(g0, k, f*wc, hist); er.append(np.linalg.norm(hist[0]-D0))
    g = (er[40]/er[20])**0.05; xi = 1-f*wc*(1-lam[0]); r = rho(k, xi)
    assert abs(g-r) < 2e-3 and (g-1)*(f-1) > 0
    print(f" w={f}*w_c={f*wc:.5f}: xi={xi:.5f}, SCF factor/step={g:.4f}, root={r:.4f}")

print(f"prescribed vibration: A={amp} bohr; errors are Frobenius norms relative to |D1|")
def response(k, th, D1):
    Xi = (1-weight(k))*I+weight(k)*J
    return np.linalg.solve(I-P(k, th)*Xi, (I-Xi)@D1)
for k in range(3):
    w = weight(k); r = max(rho(k, 1-w+w*l) for l in np.r_[lam, 0.0]); assert r < 1
    print(f"k={k}: w={w:.4f}, xi from {1-w+w*lam[0]:.4f} to {1-w+w*lam[-1]:.4f}, max root radius={r:.4f}")
    lag = []
    for N in (16, 32):
        th = 2*np.pi/N
        at = lambda i: geo[min((i*NN//N) % NN, NN-(i*NN//N) % NN)]
        D1 = 2/N*sum(at(i).D*np.cos(th*i) for i in range(N)); nD = np.linalg.norm(D1)
        hist = [at(-j).D for j in range(1, k+3)]
        ns = N*(int(min(25/-np.log(r), 2500)/N)+2); cs = 0; sn = 0
        for i in range(ns):
            hist = step(at(i), k, w, hist)
            if i >= ns-N:
                dv = hist[0]-at(i).D; cs = cs+2/N*dv*np.cos(th*i); sn = sn+2/N*dv*np.sin(th*i)
        t = response(k, th, D1)
        assert np.linalg.norm(cs-(t.real-D1)) < 0.01*np.linalg.norm(cs)
        assert np.linalg.norm(sn+t.imag) < 0.01*np.linalg.norm(sn)
        lag.append(np.linalg.norm(sn)/nD)
        print(f" N={N} h={period/N:.3f} fs th={th:.4f}: even {np.linalg.norm(cs)/nD:.4e} "
              f"(T {np.linalg.norm(t.real-D1)/nD:.4e}), odd {lag[-1]:.4e} (T {np.linalg.norm(t.imag)/nD:.4e})")
    th1 = 2*np.pi/period; t = response(k, th1, D1)
    print(f" odd order 16->32: {np.log2(lag[0]/lag[1]):.2f}; h=1 fs th={th1:.4f}: "
          f"even {np.linalg.norm(t.real-D1)/nD:.3e}, odd {np.linalg.norm(t.imag)/nD:.3e}")
print(f"|D1|/A={nD/amp:.4f} per bohr")
print("ALL CHECKS PASSED")
```

Running it gives:

```
k=0: B=[2, -1], sumBj^2=-2, sumBj^3=-6, P(pi)=-3
k=1: B=[5/2, -2, 1/2], sumBj^2=-1, sumBj^5=60, P(pi)=-5
k=2: B=[14/5, -14/5, 6/5, -1/5], sumBj^2=-4/5, sumBj^7=-1008, P(pi)=-7
k=3: B=[3, -24/7, 27/14, -4/7, 1/14], sumBj^2=-5/7, sumBj^9=25920, P(pi)=-9
k=0: bisected w_max=0.6666667, (k+2)/(2k+3)=0.6666667
k=1: bisected w_max=0.6000000, (k+2)/(2k+3)=0.6000000
k=2: bisected w_max=0.5714286, (k+2)/(2k+3)=0.5714286
k=3: bisected w_max=0.5555556, (k+2)/(2k+3)=0.5555556
complex lam=0.6i, k=1, w=0.60: growth/step=1.277973, root radius=1.277973
complex lam=0.99i, k=1, w=0.1: root radius=1.203728
oscillator: kappa=1.3, gamma=0.3, Omega=1.000 (model units)
 k=0 lam=0.5: xi=0.6667, eta/h=3.0843e-04 (h=0.1), 3.7763e-05 (h=0.05), order=3.030
 k=0 lam=-0.9: xi=-0.2667, eta/h=-3.1486e-05 (h=0.1), -3.9445e-06 (h=0.05), order=2.997
 k=1 lam=0.5: xi=0.7000, eta/h=1.7726e-06 (h=0.1), 5.4863e-08 (h=0.05), order=5.014
 k=1 lam=-0.9: xi=-0.1400, eta/h=-9.2043e-08 (h=0.1), -2.8778e-09 (h=0.05), order=4.999
 k=2 lam=0.5: xi=0.7143, eta/h=7.5597e-09 (h=0.1), 5.8711e-11 (h=0.05), order=7.009
 k=2 lam=-0.9: xi=-0.0857, eta/h=-2.3678e-10 (h=0.1), -1.8502e-12 (h=0.05), order=7.000
NaCl: Re=4.5989 bohr = 2.4336 A, force const=0.06093 Eh/bohr^2
reduced mass=13.9458 u, wavenumber=339.8 cm^-1, period=98.17 fs
E=-621.391505 Eh, nao=26, nocc=14, HOMO=-0.3449 Eh, LUMO=-0.0205 Eh
lam_min=-0.35502, lam_max=0.49811; finite diff. -0.35502, 0.49811
k=2: w_c=0.84342, root radius of lam_min mode at w=1: 1.7265
 w=0.97*w_c=0.81812: xi=-0.10857, SCF factor/step=0.8640, root=0.8640
 w=1.03*w_c=0.86873: xi=-0.17714, SCF factor/step=1.1277, root=1.1277
prescribed vibration: A=0.002 bohr; errors are Frobenius norms relative to |D1|
k=0: w=0.6667, xi from 0.0967 to 0.6654, max root radius=0.8157
 N=16 h=6.136 fs th=0.3927: even 1.6612e-01 (T 1.6612e-01), odd 9.3245e-02 (T 9.3245e-02)
 N=32 h=3.068 fs th=0.1963: even 3.9447e-02 (T 3.9447e-02), odd 8.3337e-03 (T 8.3337e-03)
 odd order 16->32: 3.48; h=1 fs th=0.0640: even 4.074e-03, odd 2.627e-04
k=1: w=0.6000, xi from 0.1870 to 0.6989, max root radius=0.9205
 N=16 h=6.136 fs th=0.3927: even 1.2205e-01 (T 1.2205e-01), odd 7.3888e-03 (T 7.3888e-03)
 N=32 h=3.068 fs th=0.1963: even 2.4666e-02 (T 2.4666e-02), odd 1.8446e-04 (T 1.8446e-04)
 odd order 16->32: 5.32; h=1 fs th=0.0640: even 2.466e-03, odd 6.455e-07
k=2: w=0.5714, xi from 0.2257 to 0.7132, max root radius=0.9657
 N=16 h=6.136 fs th=0.3927: even 9.7793e-02 (T 9.7793e-02), odd 4.5608e-04 (T 4.5609e-04)
 N=32 h=3.068 fs th=0.1963: even 2.0950e-02 (T 2.0950e-02), odd 3.0452e-06 (T 3.0453e-06)
 odd order 16->32: 7.23; h=1 fs th=0.0640: even 2.138e-03, odd 1.147e-09
|D1|/A=0.2700 per bohr
ALL CHECKS PASSED
```
